# Barrier of Dopant-Cluster Dissolution from Peaks at Two Heating Rates: test program

```python
# Result under test: for first-order dissolution dN/dt = -k0 exp(-E/(kB T)) N
# on a linear ramp T = T0 + ramp*t, the two temperatures of maximum release give
#   E = kB [ln(ramp2/ramp1) - 2 ln(T2/T1)] / (1/T1 - 1/T2),
# which is near 3.23 eV for 900 K at 1 K/s and 950 K at 10 K/s.
# N: fraction still clustered; E: barrier (eV); k0: prefactor (1/s);
# kB: Boltzmann constant (eV/K); ramp: heating rate (K/s).
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import exp1, lambertw

kB = constants.k / constants.e


def kissinger_energy(ramp1, T1, ramp2, T2):
    numerator = np.log(ramp2 / ramp1) - 2 * np.log(T2 / T1)
    return kB * numerator / (1 / T1 - 1 / T2)


def peak_temperature(E, k0, ramp):
    theta = E / kB
    return theta / (2 * lambertw(0.5 * np.sqrt(k0 * theta / ramp)).real)


def temperature_grid(center):
    return center - 250 + 0.5 * np.arange(621)


def integrate_ramp(rate_law, ramp, center):
    """Integrate dN/dt = -rate_law(T, N) in time; return T, N and rate."""
    T = temperature_grid(center)
    times = (T - T[0]) / ramp
    solution = solve_ivp(lambda t, y: [-rate_law(T[0] + ramp * t, y[0])],
                         (0, times[-1]), [1.0], method="DOP853",
                         t_eval=times, max_step=2 / ramp,
                         rtol=1e-10, atol=1e-13)
    assert solution.success
    N = solution.y[0]
    return T, N, rate_law(T, N)


def locate_peak(T, signal):
    """Maximum of sampled data from a local polynomial fitted to 49 points."""
    i = int(np.argmax(signal))
    assert 24 <= i < len(T) - 24
    part = slice(i - 24, i + 25)
    fit = np.polynomial.Polynomial.fit((T[part] - T[i]) / 12,
                                       signal[part] / signal[i], 8)
    roots = fit.deriv().roots()
    real = roots[np.abs(roots.imag) < 1e-9].real
    return T[i] + 12 * real[np.argmin(np.abs(real))]


ramps = (1.0, 10.0)
peaks = (900.0, 950.0)
E = kissinger_energy(ramps[0], peaks[0], ramps[1], peaks[1])
theta = E / kB
k0 = ramps[0] * theta / peaks[0]**2 * np.exp(theta / peaks[0])
assert abs(E - 3.23) < 0.005


def rate_constant(T):
    return k0 * np.exp(-theta / T)


def first_order(T, N):
    return rate_constant(T) * N


# Direct time integration must put the maxima at the two given temperatures.
simulated_peaks, fractions, widths, runs = [], [], [], []
for ramp, Tp in zip(ramps, peaks):
    T, N, rate = integrate_ramp(first_order, ramp, Tp)
    found = locate_peak(T, rate)
    assert abs(found - Tp) < 0.02
    slope_signs = np.sign(np.diff(rate))
    assert np.count_nonzero(np.diff(slope_signs)) == 1
    x = theta / Tp
    left = np.exp(-x * (1 - x * np.exp(x) * exp1(x)))
    assert abs(left - CubicSpline(T, N)(Tp)) < 1e-5
    half_points = CubicSpline(T, rate - rate.max() / 2).roots(extrapolate=False)
    assert len(half_points) == 2
    simulated_peaks.append(found)
    fractions.append(left)
    widths.append(half_points[1] - half_points[0])
    runs.append((T, N, rate))

# Large-barrier limit of the peak width.
half_height = lambda z: z * np.exp(-z) - 0.5 / np.e
width_constant = np.log(brentq(half_height, 1, 10) / brentq(half_height, 0.01, 1))
limit_widths = [width_constant * Tp**2 / theta for Tp in peaks]
for width, limit in zip(widths, limit_widths):
    assert abs(width / limit - 1) < 0.05  # corrections are of order kB*T/E

# Prediction for a third ramp, against direct integration.
T_fast = peak_temperature(E, k0, 100.0)
T, N, rate = integrate_ramp(first_order, 100.0, T_fast)
assert abs(locate_peak(T, rate) - T_fast) < 0.02

# Sensitivity to each peak reading, against finite differences.
D = 1 / peaks[0] - 1 / peaks[1]
dE_dT1 = (E / peaks[0]**2 + 2 * kB / peaks[0]) / D
dE_dT2 = -(E / peaks[1]**2 + 2 * kB / peaks[1]) / D
h = 1e-3
numeric1 = (kissinger_energy(1, 900 + h, 10, 950)
            - kissinger_energy(1, 900 - h, 10, 950)) / (2 * h)
numeric2 = (kissinger_energy(1, 900, 10, 950 + h)
            - kissinger_energy(1, 900, 10, 950 - h)) / (2 * h)
assert abs(numeric1 - dE_dT1) < 1e-6 and abs(numeric2 - dE_dT2) < 1e-6
reading_error = np.hypot(dE_dT1, dE_dT2)

# Same first peak with a typical attempt frequency as prefactor.
k0_attempt = 1e13
E_attempt = kB * peaks[0] * lambertw(k0_attempt * peaks[0] / ramps[0]).real
T2_attempt = peak_temperature(E_attempt, k0_attempt, ramps[1])
attempt_law = lambda T, N: k0_attempt * np.exp(-E_attempt / (kB * T)) * N
attempt_peaks = [locate_peak(*integrate_ramp(attempt_law, r, c)[::2])
                 for r, c in zip(ramps, (peaks[0], T2_attempt))]
assert abs(attempt_peaks[0] - peaks[0]) < 0.02
assert abs(attempt_peaks[1] - T2_attempt) < 0.02
recovered = kissinger_energy(ramps[0], attempt_peaks[0], ramps[1], attempt_peaks[1])
assert abs(recovered - E_attempt) < 0.005


def apparent_energy(rate_law):
    found = [locate_peak(*integrate_ramp(rate_law, r, c)[::2])
             for r, c in zip(ramps, peaks)]
    return kissinger_energy(ramps[0], found[0], ramps[1], found[1])


# Thermal lag: the sample temperature relaxes to the thermometer reading.
lag = 0.3
reading = temperature_grid(peaks[1])
times = (reading - reading[0]) / ramps[1]


def lagging_sample(t, y):
    return [(reading[0] + ramps[1] * t - y[0]) / lag,
            -rate_constant(y[0]) * y[1]]


lagged = solve_ivp(lagging_sample, (0, times[-1]), [reading[0], 1.0],
                   method="DOP853", t_eval=times, max_step=0.2,
                   rtol=1e-10, atol=1e-13)
assert lagged.success
lagged_peak = locate_peak(reading, rate_constant(lagged.y[0]) * lagged.y[1])
assert abs(lagged_peak - peaks[1] - ramps[1] * lag) < 0.03
E_lag = kissinger_energy(ramps[0], peaks[0] - ramps[0] * lag,
                         ramps[1], peaks[1] - ramps[1] * lag)

# Prefactor proportional to T squared.
power = 2
E_power = apparent_energy(lambda T, N: (T / peaks[0])**power * rate_constant(T) * N)
assert abs(E_power - E - power * kB * np.mean(peaks)) < 0.01


# Gaussian spread of barriers: independent classes, each of first order.
def spread_peaks(sigma):
    deviations = np.linspace(-4, 4, 81)
    weights = np.exp(-deviations**2 / 2)
    weights /= weights.sum()
    class_theta = (E + sigma * deviations)[:, None] / kB
    found = []
    for ramp, center in zip(ramps, peaks):
        T = temperature_grid(center)
        boltzmann = np.exp(-class_theta / T)
        integral = T * boltzmann - class_theta * exp1(class_theta / T)
        class_rates = k0 * boltzmann * np.exp(-k0 * integral / ramp)
        found.append(locate_peak(T, weights @ class_rates))
    return found


assert np.allclose(spread_peaks(1e-6), peaks, rtol=0, atol=0.02)
sigma = 0.05
spread = spread_peaks(sigma)
E_spread = kissinger_energy(ramps[0], spread[0], ramps[1], spread[1])

# Recapture: escape probability 1/(1 + ratio*N).
capture_ratio = 1.0
capture_energy = 0.3
E_capture = apparent_energy(
    lambda T, N: rate_constant(T) * N / (1 + capture_ratio * N))
assert abs(E_capture - E) < 0.02


def activated_capture(T, N):
    ratio = capture_ratio * np.exp(capture_energy / kB * (1 / T - 1 / peaks[0]))
    return rate_constant(T) * N / (1 + ratio * N)


E_active_capture = apparent_energy(activated_capture)
assert E < E_active_capture < E + capture_energy

# Peak read from d(conductance)/dT of a thin, electrically isolated film with
# negligible intrinsic conduction, with mobility proportional to 1/T and an
# already active dose equal to the initially clustered dose.
conductance_peaks = []
for T, N, rate in runs:
    conductance = (1 + (1 - N)) / T
    conductance_peaks.append(locate_peak(T, np.gradient(conductance, T)))
E_conductance = kissinger_energy(ramps[0], conductance_peaks[0],
                                 ramps[1], conductance_peaks[1])

dose = 1e14
print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"Input ramps: {ramps[0]:.0f} and {ramps[1]:.0f} K/s")
print(f"Input peak temperatures: {peaks[0]:.0f} and {peaks[1]:.0f} K")
print(f"ln(ramp2/ramp1): {np.log(ramps[1] / ramps[0]):.5f}")
print(f"2 ln(T2/T1): {2 * np.log(peaks[1] / peaks[0]):.5f}")
print(f"Difference of these logarithms: {theta * D:.5f}")
print(f"1/T1 - 1/T2: {D:.5e} 1/K")
print(f"E/kB: {theta:.1f} K")
print(f"Kissinger energy E: {E:.4f} eV")
print(f"Kissinger energy E: {E * constants.e * constants.N_A / 1000:.1f} kJ/mol")
print(f"Prefactor k0: {k0:.3e} 1/s")
print(f"Simulated peaks: {simulated_peaks[0]:.3f}, {simulated_peaks[1]:.3f} K")
for ramp, Tp, left, width, limit in zip(ramps, peaks, fractions, widths, limit_widths):
    print(f"At {ramp:.0f} K/s, E/(kB Tp): {theta / Tp:.3f}")
    print(f"At {ramp:.0f} K/s, rate constant at peak: {rate_constant(Tp):.5f} 1/s")
    print(f"At {ramp:.0f} K/s, fraction left at peak: {left:.4f}")
    print(f"At {ramp:.0f} K/s, full width at half maximum: {width:.2f} K")
    print(f"At {ramp:.0f} K/s, large-barrier width: {limit:.2f} K")
    print(f"At {ramp:.0f} K/s, peak release: {dose * left * rate_constant(Tp):.3e} 1/(cm2 s)")
print(f"Value of 1/e: {np.exp(-1):.4f}")
print(f"Width constant: {width_constant:.4f}")
print(f"Chosen clustered dose: {dose:.1e} 1/cm2")
print(f"Isothermal lifetime at 900 K: {1 / rate_constant(900.0):.2f} s")
print(f"Predicted peak at 100 K/s: {T_fast:.2f} K")
print(f"dE/dT1: {dE_dT1:.4f} eV/K")
print(f"dE/dT2: {dE_dT2:.4f} eV/K")
print(f"E error, independent 1 K errors: {reading_error:.4f} eV")
print(f"Comparison prefactor: {k0_attempt:.1e} 1/s")
print(f"k0 / comparison prefactor: {k0 / k0_attempt:.0f}")
print(f"Barrier with comparison prefactor: {E_attempt:.4f} eV")
print(f"Its peak at 10 K/s: {T2_attempt:.2f} K")
print(f"Thermal lag: {lag:.1f} s; E after correction: {E_lag:.4f} eV")
print(f"Prefactor power of T: {power}; apparent E: {E_power:.4f} eV")
print(f"Barrier spread: {sigma:.2f} eV; apparent E: {E_spread:.4f} eV")
print(f"Spread-model peaks: {spread[0]:.2f}, {spread[1]:.2f} K")
print(f"Constant capture ratio: {capture_ratio:.1f}; apparent E: {E_capture:.4f} eV")
print(f"Capture ratio varies as exp(Ec/(kB T)), with Ec: {capture_energy:.1f} eV")
print(f"Activated recapture, apparent E: {E_active_capture:.4f} eV")
print(f"Conductance peaks: {conductance_peaks[0]:.2f}, {conductance_peaks[1]:.2f} K")
print(f"Conductance-derivative apparent E: {E_conductance:.4f} eV")
print("no test failed")
```

Printed output:

```
Boltzmann constant: 8.617333e-05 eV/K
Input ramps: 1 and 10 K/s
Input peak temperatures: 900 and 950 K
ln(ramp2/ramp1): 2.30259
2 ln(T2/T1): 0.10813
Difference of these logarithms: 2.19445
1/T1 - 1/T2: 5.84795e-05 1/K
E/kB: 37525.1 K
Kissinger energy E: 3.2337 eV
Kissinger energy E: 312.0 kJ/mol
Prefactor k0: 5.937e+16 1/s
Simulated peaks: 900.000, 950.000 K
At 1 K/s, E/(kB Tp): 41.695
At 1 K/s, rate constant at peak: 0.04633 1/s
At 1 K/s, fraction left at peak: 0.3847
At 1 K/s, full width at half maximum: 51.13 K
At 1 K/s, large-barrier width: 52.81 K
At 1 K/s, peak release: 1.782e+12 1/(cm2 s)
At 10 K/s, E/(kB Tp): 39.500
At 10 K/s, rate constant at peak: 0.41579 1/s
At 10 K/s, fraction left at peak: 0.3856
At 10 K/s, full width at half maximum: 56.88 K
At 10 K/s, large-barrier width: 58.84 K
At 10 K/s, peak release: 1.603e+13 1/(cm2 s)
Value of 1/e: 0.3679
Width constant: 2.4464
Chosen clustered dose: 1.0e+14 1/cm2
Isothermal lifetime at 900 K: 21.59 s
Predicted peak at 100 K/s: 1005.72 K
dE/dT1: 0.0715 eV/K
dE/dT2: -0.0644 eV/K
E error, independent 1 K errors: 0.0962 eV
Comparison prefactor: 1.0e+13 1/s
k0 / comparison prefactor: 5937
Barrier with comparison prefactor: 2.5774 eV
Its peak at 10 K/s: 962.80 K
Thermal lag: 0.3 s; E after correction: 3.4151 eV
Prefactor power of T: 2; apparent E: 3.3892 eV
Barrier spread: 0.05 eV; apparent E: 3.2178 eV
Spread-model peaks: 896.88, 946.78 K
Constant capture ratio: 1.0; apparent E: 3.2322 eV
Capture ratio varies as exp(Ec/(kB T)), with Ec: 0.3 eV
Activated recapture, apparent E: 3.3645 eV
Conductance peaks: 899.09, 948.94 K
Conductance-derivative apparent E: 3.2369 eV
no test failed
```
